# Avrami exponent three for constant nucleation and lateral growth in films: test program

```python
"""
Crystallization of a thin amorphous film by constant nucleation and constant
lateral growth.  Result under test:
    X(t) = 1 - exp(-K t^3),  K = pi I v^2 / 3,  Avrami exponent n = 3,
    n = d ln(-ln(1 - X)) / d ln t.
X: transformed area fraction; I: nucleation rate per area and time;
v: lateral growth speed; tau = K^(-1/3).  Internal units: micrometre, second.
The simulation rejects every nucleation attempt that falls on crystal, so it
does not use the extended-area argument behind the formula.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import gamma

# Round model parameters
speed = 1.0e-3          # um/s
rate = 1.0e-4           # 1/(um^2 s)
thickness = 0.05        # um
temperature = 500.0     # K
E_growth, E_nucl = 1.5, 2.5   # eV
lag = 200.0             # s, heating lag counted as annealing time
quenched = 0.02         # 1/um^2, nuclei present at time zero
drift_kelvin = 1.0      # K gained during one tau
start_radius = 1.0e-3   # um
kB = k_joule / charge   # eV/K

K = np.pi * rate * speed**2 / 3
tau = K ** (-1 / 3)


def fraction(t):
    return -np.expm1(-K * t**3)


def local_exponent(extended, t, step=1e-3):
    up, down = t * (1 + step), t * (1 - step)
    return np.log(extended(up) / extended(down)) / np.log(up / down)


# ---------- Simulation of a periodic film with real impingement ----------
rng = np.random.default_rng(20)
side = 80.0             # um
t_end = 2.0 * tau
n_points = 2500


def wrapped(distance):
    distance = np.abs(distance)
    return np.minimum(distance, side - distance)


def grow_nuclei(initial_density):
    """Birth places and times of the nuclei that fell on amorphous film."""
    n_start = rng.poisson(initial_density * side**2)
    n_later = rng.poisson(rate * side**2 * t_end)
    births = np.concatenate(
        [np.zeros(n_start), np.sort(rng.uniform(0, t_end, n_later))])
    places = rng.uniform(0, side, (2, births.size))
    kept = np.empty((3, births.size))
    count = 0
    for x, y, s in zip(places[0], places[1], births):
        gx = wrapped(kept[0, :count] - x)
        gy = wrapped(kept[1, :count] - y)
        radius = speed * (s - kept[2, :count])
        if not np.any(gx * gx + gy * gy < radius * radius):
            kept[:, count] = x, y, s
            count += 1
    return kept[:, :count]


def first_arrival(points, nuclei):
    gx = wrapped(points[0][:, None] - nuclei[0])
    gy = wrapped(points[1][:, None] - nuclei[1])
    arrival = nuclei[2] + np.sqrt(gx * gx + gy * gy) / speed
    owner = np.argmin(arrival, axis=1)
    return arrival[np.arange(owner.size), owner], owner


def fitted_exponent(arrivals):
    times = np.geomspace(0.1 * tau, 1.9 * tau, 120)
    covered = np.searchsorted(np.sort(arrivals), times) / arrivals.size
    use = (covered > 0.06) & (covered < 0.94)
    return np.polyfit(np.log(times[use]),
                      np.log(-np.log1p(-covered[use])), 1)[0]


n_runs = 16
all_arrivals, grain_count = [], 0
for run in range(n_runs):
    nuclei = grow_nuclei(0.0)
    points = rng.uniform(0, side, (2, n_points))
    arrival, owner = first_arrival(points, nuclei)
    all_arrivals.append(arrival)
    grain_count += nuclei.shape[1]
    if run == 0:
        # the middle of the path from nucleus to point has the same owner
        shift = points - nuclei[:2, owner]
        shift -= side * np.round(shift / side)
        middle = (nuclei[:2, owner] + shift / 2) % side
        assert np.array_equal(first_arrival(middle, nuclei)[1], owner)
all_arrivals = np.concatenate(all_arrivals)
density_sim = grain_count / (n_runs * side**2)

check_times = np.array([0.50, 0.75, 1.00, 1.25]) * tau
X_sim = np.array([np.mean(all_arrivals < t) for t in check_times])
# statistical error of X is about 0.005
assert np.max(np.abs(X_sim - fraction(check_times))) < 0.02
n_sim = fitted_exponent(all_arrivals)
assert abs(n_sim - 3) < 0.12

density = rate * tau * gamma(4 / 3)
density_quad = rate * tau * quad(lambda u: np.exp(-u**3), 0, 6)[0]
assert abs(density_quad / density - 1) < 1e-8
assert abs(density_sim / density - 1) < 0.03

# Control: the same number of grains, all present at the start
control = []
for run in range(8):
    number = rng.poisson(density * side**2)
    nuclei = np.vstack([rng.uniform(0, side, (2, number)), np.zeros(number)])
    points = rng.uniform(0, side, (2, n_points))
    control.append(first_arrival(points, nuclei)[0])
n_control = fitted_exponent(np.concatenate(control))
assert abs(n_control - 2) < 0.12

# Mixed case: quenched-in nuclei plus continuing nucleation
mixed = []
for run in range(8):
    nuclei = grow_nuclei(quenched)
    points = rng.uniform(0, side, (2, n_points))
    mixed.append(first_arrival(points, nuclei)[0])
X_mixed_sim = np.mean(np.concatenate(mixed) < tau)


def extended_mixed(t):
    return np.pi * quenched * speed**2 * t**2 + K * t**3


X_mixed = -np.expm1(-extended_mixed(tau))
assert abs(X_mixed_sim - X_mixed) < 0.03
assert X_mixed - fraction(tau) > 0.06     # the test can tell the cases apart
n_mixed = 3 - 3 * quenched / (3 * quenched + rate * tau)
assert abs(local_exponent(extended_mixed, tau) - n_mixed) < 1e-5

# ---------- Characteristic times ----------
t_half = tau * np.log(2) ** (1 / 3)
assert abs(fraction(t_half) - 0.5) < 1e-12
small = 1e-3 * tau
peak = minimize_scalar(
    lambda t: -(fraction(t + small) - fraction(t - small)),
    bounds=(0.2 * tau, 2 * tau), method="bounded", options={"xatol": 1e-4})
t_peak = tau * (2 / 3) ** (1 / 3)
assert abs(peak.x / t_peak - 1) < 1e-4

# ---------- Wrong time origin ----------
n_lag = 3 * (tau + lag) / tau
assert abs(local_exponent(lambda t: K * (t - lag)**3, tau + lag)
           - n_lag) < 1e-4
n_both = local_exponent(lambda t: extended_mixed(t - lag), tau + lag)

# ---------- Finite thickness: nucleation in the volume, growth in 3D ----------
nodes, weights = np.polynomial.legendre.leggauss(100)
depth = (thickness * (nodes + 1) / 2)[:, None]


def extended_slab(t):
    """-ln(1 - X) with X averaged over the depth of the film."""
    ages = np.linspace(0, t, 4001)
    r = speed * ages
    below = np.minimum(r, depth)
    above = np.minimum(r, thickness - depth)
    volume = np.pi * (r**2 * (below + above) - (below**3 + above**3) / 3)
    expected = rate / thickness * simpson(volume, x=ages, axis=1)
    return -np.log1p(np.sum(weights / 2 * np.expm1(-expected)))


t_cross = thickness / speed
deficit = 1 - extended_slab(tau) / (K * tau**3)
deficit_formula = thickness**2 / (2 * speed**2 * tau**2)
assert abs(deficit / deficit_formula - 1) < 0.05   # next order in h/(v t)
n_slab_early = local_exponent(extended_slab, 0.05 * t_cross)
n_slab_cross = local_exponent(extended_slab, t_cross)
n_slab_tau = local_exponent(extended_slab, tau)
assert abs(n_slab_early - 4) < 0.03
assert abs(n_slab_tau - 3) < 0.002

# ---------- Slow temperature drift ----------
def arrhenius(energy, T):
    return np.exp(-energy / kB * (1 / T - 1 / temperature))


def extended_drift(t):
    u = np.linspace(0, t, 4001)
    T = temperature + drift_kelvin * u / tau
    path = cumulative_trapezoid(speed * arrhenius(E_growth, T), u, initial=0)
    radius = path[-1] - path
    return simpson(np.pi * rate * arrhenius(E_nucl, T) * radius**2, x=u)


n_drift = local_exponent(extended_drift, tau)
per_tau = drift_kelvin / (kB * temperature**2)
n_drift_formula = 3 + (E_nucl + 5 * E_growth) * per_tau / 4
assert abs(n_drift - n_drift_formula) < 0.01       # second order in drift

# ---------- Constant temperature offset ----------
E_eff = (E_nucl + 2 * E_growth) / 3
hot = temperature + 1.0
tau_hot = (np.pi * rate * arrhenius(E_nucl, hot)
           * (speed * arrhenius(E_growth, hot))**2 / 3) ** (-1 / 3)
assert abs(np.log(tau / tau_hot)
           - E_eff / kB * (1 / temperature - 1 / hot)) < 1e-10

# ---------- Finite starting radius ----------
def extended_radius(t):
    return quad(lambda s: np.pi * rate * (start_radius + speed * s)**2, 0, t)[0]


n_radius = local_exponent(extended_radius, tau)
assert abs((3 - n_radius) / (3 * start_radius / (speed * tau)) - 1) < 0.02

# ---------- Output ----------
print(f"growth speed v = {speed*1e3:.1f} nm/s")
print(f"nucleation rate I = {rate:.1e} um^-2 s^-1")
print(f"film thickness h = {thickness*1e3:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"rate constant K = {K:.4e} s^-3")
print(f"tau = {tau:.0f} s = {tau/60:.1f} min")
print(f"half-transformed time = {t_half:.0f} s = {t_half/60:.1f} min")
print(f"time of fastest transformation = {t_peak:.0f} s")
print(f"X at fastest transformation = {fraction(t_peak):.4f}")
print(f"radius of free growth v*tau = {speed*tau*1e3:.0f} nm")
print(f"final grain density, formula = {density:.4f} um^-2")
print(f"final grain density, simulation = {density_sim:.4f} um^-2")
print(f"mean grain area = {1/density:.2f} um^2")
print(f"equal-area grain diameter = {np.sqrt(4/(np.pi*density))*1e3:.0f} nm")
print(f"simulated film side = {side:.0f} um, runs = {n_runs}")
print(f"sample points per run = {n_points}")
for t, simulated in zip(check_times, X_sim):
    print(f"t = {t:.0f} s ({t/tau:.2f} tau): X formula {fraction(t):.4f},"
          f" simulation {simulated:.4f}")
print(f"fitted exponent, continuing nucleation = {n_sim:.3f}")
print(f"fitted exponent, all nuclei at start = {n_control:.3f}")
print(f"quenched-in nuclei N0 = {quenched:.2f} um^-2")
print(f"X at tau with N0: formula {X_mixed:.4f}, simulation {X_mixed_sim:.4f}")
print(f"local exponent at tau with N0 = {n_mixed:.3f}")
print(f"heating lag t0 = {lag:.0f} s")
print(f"local exponent at clock time t0+tau = {n_lag:.3f}")
print(f"same with lag and N0 together = {n_both:.3f}")
print(f"thickness crossing time h/v = {t_cross:.0f} s")
print(f"slab exponent at 0.05 h/v = {n_slab_early:.3f}")
print(f"slab exponent at h/v = {n_slab_cross:.3f}")
print(f"slab exponent at tau = {n_slab_tau:.5f}")
print(f"slab deficit of -ln(1-X) at tau: quadrature {deficit:.3e}")
print(f"slab deficit of -ln(1-X) at tau: formula {deficit_formula:.3e}")
print(f"activation energies: growth {E_growth:.1f} eV,"
      f" nucleation {E_nucl:.1f} eV")
print(f"effective activation energy of 1/tau = {E_eff:.3f} eV")
print(f"tau at 1 K higher temperature = {tau_hot:.0f} s")
print(f"shortening of tau by 1 K = {100*(1-tau_hot/tau):.1f} %")
print(f"temperature drift during tau = {drift_kelvin:.1f} K")
print(f"exponent at tau with drift: quadrature {n_drift:.3f},"
      f" first order {n_drift_formula:.3f}")
print(f"starting radius = {start_radius*1e3:.1f} nm")
print(f"exponent at tau with starting radius = {n_radius:.4f}")
print("done: every assertion held")
```

Printed output:

```
growth speed v = 1.0 nm/s
nucleation rate I = 1.0e-04 um^-2 s^-1
film thickness h = 50 nm
temperature = 500 K
rate constant K = 1.0472e-10 s^-3
tau = 2122 s = 35.4 min
half-transformed time = 1878 s = 31.3 min
time of fastest transformation = 1853 s
X at fastest transformation = 0.4866
radius of free growth v*tau = 2122 nm
final grain density, formula = 0.1895 um^-2
final grain density, simulation = 0.1897 um^-2
mean grain area = 5.28 um^2
equal-area grain diameter = 2592 nm
simulated film side = 80 um, runs = 16
sample points per run = 2500
t = 1061 s (0.50 tau): X formula 0.1175, simulation 0.1162
t = 1591 s (0.75 tau): X formula 0.3442, simulation 0.3412
t = 2122 s (1.00 tau): X formula 0.6321, simulation 0.6306
t = 2652 s (1.25 tau): X formula 0.8582, simulation 0.8586
fitted exponent, continuing nucleation = 3.013
fitted exponent, all nuclei at start = 2.018
quenched-in nuclei N0 = 0.02 um^-2
X at tau with N0: formula 0.7227, simulation 0.7131
local exponent at tau with N0 = 2.780
heating lag t0 = 200 s
local exponent at clock time t0+tau = 3.283
same with lag and N0 together = 3.042
thickness crossing time h/v = 50 s
slab exponent at 0.05 h/v = 3.985
slab exponent at h/v = 3.571
slab exponent at tau = 3.00055
slab deficit of -ln(1-X) at tau: quadrature 2.751e-04
slab deficit of -ln(1-X) at tau: formula 2.777e-04
activation energies: growth 1.5 eV, nucleation 2.5 eV
effective activation energy of 1/tau = 1.833 eV
tau at 1 K higher temperature = 1949 s
shortening of tau by 1 K = 8.1 %
temperature drift during tau = 1.0 K
exponent at tau with drift: quadrature 3.118, first order 3.116
starting radius = 1.0 nm
exponent at tau with starting radius = 2.9986
done: every assertion held
```
